# Spurious metallic filling of a half-filled defect band in supercells: a numerical check

```python
"""
Result under test: one electron per defect in a simple-cubic defect band
    e(k) = -2 t (cos kx + cos ky + cos kz)      (k in units of 1/L)
has, with metallic spin-unpolarized filling, a band energy -<|e|> = -2.005 t
per defect; equal occupation of all k gives <e> = 0, the isolated level.
Symbols: t hopping, L defect spacing, E_b depth of the isolated level,
kappa its decay constant, x = kappa L, U on-site repulsion.
A lattice of zero-range defects supplies t and the corrections to the model.
All supercell energies are band energies at fixed potential.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import j0, expit


def mesh_band(n, shift):
    """Nearest-neighbour band, t = 1, on an n*n*n mesh."""
    c = np.cos(2 * np.pi * (np.arange(n) + shift) / n)
    return (-2 * (c[:, None, None] + c[None, :, None] + c[None, None, :])).ravel()


def metallic_energy(levels):
    """Fill the lowest levels, two electrons each, one electron per k point."""
    e = np.sort(levels)
    half = len(e) // 2
    total = 2 * e[:half].sum()
    if len(e) % 2:
        total += e[half]
    return total / len(e)


# ---------- the constant 2.005 by two roads ----------
start, stop = 1e-3, 200.0
integral = quad(lambda u: (1 - j0(u)**3) / u**2, start, stop, limit=2000)[0]
integral += 0.75 * start + 1 / stop
c_bessel = 4 / np.pi * integral
band = mesh_band(160, 0.5)
c_mesh = -metallic_energy(band)
assert abs(c_bessel - c_mesh) < 1e-3
assert abs(c_bessel - 2.0) < 0.01
assert abs(band.mean()) < 1e-10

m2, m4 = np.mean(band**2), np.mean(band**4)
assert abs(m2 - 6) < 1e-8 and abs(m4 - 90) < 1e-7
gauss = np.sqrt(2 * m2 / np.pi)
excess = m4 / m2**2 - 3
cumulant = gauss * (1 - excess / 24)
lower, upper = m2**1.5 / m4**0.5, m2**0.5
assert lower < c_bessel < upper
assert abs(cumulant - c_bessel) < 0.02

# ---------- bond order from a real-space periodic cluster ----------
n = 6
ring = np.roll(np.eye(n), 1, axis=0)
ring = ring + ring.T
one = np.eye(n)
ham = -(np.kron(np.kron(ring, one), one) + np.kron(np.kron(one, ring), one)
        + np.kron(np.kron(one, one), ring))
val, vec = np.linalg.eigh(ham)
occ = np.where(val < -1e-8, 1.0, np.where(val > 1e-8, 0.0, 0.5))
density = (vec * occ) @ vec.T
bond_cluster = density[0, 1]
gain_cluster = -metallic_energy(mesh_band(n, 0.0))
assert abs(bond_cluster - gain_cluster / 12) < 1e-10
assert np.allclose(np.diag(density), 0.5)

# ---------- finite meshes ----------
mesh_rows = []
for size, shift in [(1, 0.0), (2, 0.0), (2, 0.5), (4, 0.0), (4, 0.5), (8, 0.0), (16, 0.0)]:
    e = mesh_band(size, shift)
    mesh_rows.append((size, shift, metallic_energy(e), e.mean()))
    if size > 1:
        assert abs(e.mean()) < 1e-12
assert abs(mesh_rows[0][3] + 6) < 1e-12
assert abs(mesh_rows[2][2]) < 1e-12

# ---------- rigid spin splitting, both spin bands filled directly ----------
split_rows = []
small = mesh_band(60, 0.5)
for delta in (0.0, 3.0, 6.0, 12.0):
    both = np.sort(np.concatenate([small - delta / 2, small + delta / 2]))
    direct = -delta / 2 - both[:len(small)].sum() / len(small)
    formula = np.mean(np.abs(small - delta / 2)) - delta / 2
    assert abs(direct - formula) < 1e-9
    split_rows.append((delta, direct))
assert abs(split_rows[-1][1]) < 1e-9 and split_rows[2][1] > 1e-3


def thermal_gain(kt):
    """Lowering of the band energy for Fermi-Dirac occupation, t = 1."""
    return -2 * np.mean(band * expit(-band / kt))


assert abs(thermal_gain(30.0) / (3 / 30.0) - 1) < 0.01
assert abs(thermal_gain(0.02) - c_bessel) < 2e-3


# ---------- lattice of zero-range defects ----------
def zero_range_x(x0, kpts):
    """Solve x = x0 + sum_R exp(i k.R - x R)/R at each k (L = 1)."""
    cosines = [np.cos(m * kpts) for m in range(6)]
    shells = {}
    for v in itertools.product(range(6), repeat=3):
        r2 = sum(m * m for m in v)
        if 0 < r2 <= 25:
            weight = 2**sum(m > 0 for m in v)
            term = weight * cosines[v[0]][:, 0] * cosines[v[1]][:, 1] * cosines[v[2]][:, 2]
            shells[r2] = shells.get(r2, 0) + term
    x = np.full(len(kpts), float(x0))
    for _ in range(80):
        new = x0 + sum(s * np.exp(-x * r2**0.5) / r2**0.5 for r2, s in shells.items())
        change = np.max(np.abs(new - x))
        x = new
        if change < 1e-14:
            break
    assert change < 1e-10
    return x


def octant(m):
    """Shifted mesh of (2m)^3 points, reduced to one octant."""
    k = np.pi * (np.arange(m) + 0.5) / m
    return np.array(np.meshgrid(k, k, k, indexing="ij")).reshape(3, -1).T


def full_band(x0, m):
    """Band measured from the isolated level, in units of E_b."""
    return 1 - (zero_range_x(x0, octant(m)) / x0)**2


def hopping(x):
    """First-order hopping in units of E_b."""
    return 2 * np.exp(-x) / x


far = full_band(12.0, 20)
assert abs(-metallic_energy(far) / hopping(12.0) - c_bessel) < 0.01
mid = full_band(8.0, 12)
assert abs(mid.mean() / (hopping(8.0)**2 * (3 * 8.0 - 1.5)) - 1) < 0.02

# ---------- example: cubic SiC supercells, rough typical inputs ----------
a_nm, mass, eps_r, gap, depth = 0.436, 0.35, 10.0, 2.4, 0.5
mass_low, mass_high, temperature = 0.25, 0.68, 300.0


def decay(m_rel, energy_ev):
    """Decay constant in 1/nm."""
    return np.sqrt(2 * m_rel * const.m_e * energy_ev * const.e) / const.hbar * 1e-9


kappa = decay(mass, depth)
cells = []
for reps in (4, 5, 6):
    x = kappa * reps * a_nm
    levels = full_band(x, 20) * depth * 1e3
    t_mev = hopping(x) * depth * 1e3
    cells.append((reps, reps * a_nm, x, t_mev, c_bessel * t_mev,
                  -metallic_energy(levels), levels.mean(), np.ptp(levels)))
length, x_main, t_main = cells[0][1:4]
coarse = full_band(x_main, 10) * depth * 1e3
shift_metal = -metallic_energy(coarse) - cells[0][5]
shift_uniform = coarse.mean() - cells[0][6]
assert abs(shift_metal) < 0.03 * cells[0][5]
assert abs(shift_uniform) < 1e-3
assert all(abs(row[6]) < 0.2 * row[5] for row in cells)
residue_formula = t_main**2 / (depth * 1e3) * (3 * x_main - 1.5)

# plane-wave road to the zero-range equation at a general k
k_test = np.array([[0.7, 1.9, 2.6]])
x_k = zero_range_x(x_main, k_test)[0]
x_ref, radius = 12.0, 2 * np.pi * 40
g = 2 * np.pi * np.arange(-42, 43)
q2 = ((g + 0.7)**2)[:, None, None] + ((g + 1.9)**2)[None, :, None] \
    + ((g + 2.6)**2)[None, None, :]
q2 = q2[q2 < radius**2]
wave_sum = 4 * np.pi * np.sum(1 / (q2 + x_k**2) - 1 / (q2 + x_ref**2))
wave_sum += 2 / np.pi * (x_ref**2 - x_k**2) / radius
assert abs(wave_sum - (x_ref - x_main)) < 3e-3
assert abs(x_k - x_main) > 0.01

# on-site repulsion of the zero-range orbital, radial density 2k exp(-2kr)
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9 / eps_r
u_ev = 4 * np.log(2) * kappa * coulomb
radial = quad(lambda r: 2 * 2 * np.exp(-2 * r) * (-np.expm1(-2 * r)) / r, 0, 40)[0]
assert abs(radial * kappa * coulomb / u_ev - 1) < 1e-6
assert u_ev * 1e3 > 5 * 12 * t_main

# antiferromagnetic energy: two-site diagonalization, three bonds per site
th, uh = t_main, u_ev * 1e3
dimer = np.array([[0, 0, -th, -th], [0, 0, th, th],
                  [-th, th, uh, 0], [-th, th, 0, uh]])
neel = 3 * np.linalg.eigvalsh(dimer)[0] / 2
assert abs(neel / (-6 * th**2 / uh) - 1) < 0.02

kt_mev = const.k * temperature / const.e * 1e3
warm = thermal_gain(kt_mev / t_main) * t_main
t_light = hopping(decay(mass_low, depth) * length) * depth * 1e3
t_heavy = hopping(decay(mass_high, depth) * length) * depth * 1e3
x_two = decay(mass, depth * (1 - depth / gap)) * length
t_two = hopping(x_two) * depth * 1e3
second_ratio = np.exp(-x_main * (2**0.5 - 1)) / 2**0.5

# ---------- output ----------
print(f"<|e|>/t, Bessel integral: {c_bessel:.5f}")
print(f"<|e|>/t, 160^3 mesh: {c_mesh:.5f}")
print(f"Integral of (1-J0^3)/u^2: {integral:.5f}")
print(f"<e^2>/t^2: {m2:.3f}; <e^4>/t^4: {m4:.3f}; excess: {excess:.3f}")
print(f"Gaussian estimate: {gauss:.4f} t; with 4th cumulant: {cumulant:.4f} t")
print(f"Rigorous bracket: {lower:.4f} t to {upper:.4f} t")
print(f"Bond order per spin, infinite lattice: {c_bessel / 12:.4f}")
print(f"Bond order per spin, 6^3 cluster: {bond_cluster:.4f}")
print("Mesh, shift (steps): metallic energy/t, uniform energy/t")
for size, shift, em, eu in mesh_rows:
    print(f"  {size}^3, {shift:.1f}: {em + 0.0:.4f}, {round(eu, 10) + 0.0:.4f}")
print("Spin splitting/t: lowering/t")
for delta, gain in split_rows:
    print(f"  {delta:.0f}: {abs(gain):.4f}")
print(f"SiC inputs: a = {a_nm} nm, mass = {mass} m_e, eps_r = {eps_r:.0f}")
print(f"Level depth: {depth} eV; gap: {gap} eV; kappa: {kappa:.4f} 1/nm")
for reps, ell, x, tm, nn, fm, fu, width in cells:
    print(f"Cell {reps}^3, {8 * reps**3} atoms: L = {ell:.3f} nm, kappa L = {x:.3f}")
    print(f"  t = {tm:.3f} meV; 12 t = {12 * tm:.2f} meV; 2.005 t = {nn:.2f} meV")
    print(f"  complete band: metallic lowering {fm:.2f} meV, width {width:.1f} meV")
    print(f"  complete band: uniform energy minus isolated {fu:+.3f} meV")
print(f"Main cell, second-order uniform residue, nearest neighbours only: {residue_formula:+.3f} meV")
print(f"Mesh 20^3 minus 40^3, metallic lowering: {shift_metal:+.4f} meV")
print(f"Mesh 20^3 minus 40^3, uniform energy: {shift_uniform:+.1e} meV")
print(f"Second/first neighbour hopping, main cell: {second_ratio:.3f}")
print(f"t for mass {mass_low}: {t_light:.2f} meV; for {mass_high}: {t_heavy:.2f} meV")
print(f"t with two-band decay constant over the indirect gap (sensitivity only): {t_two:.2f} meV")
print(f"On-site repulsion U: {u_ev:.3f} eV; U/(12 t): {uh / (12 * th):.1f}")
print(f"Antiferromagnetic energy per defect: {neel:.3f} meV")
print(f"k_B T at {temperature:.0f} K: {kt_mev:.2f} meV; lowering then: {warm:.2f} meV")
print("verified")
```

It prints:

```
<|e|>/t, Bessel integral: 2.00484
<|e|>/t, 160^3 mesh: 2.00484
Integral of (1-J0^3)/u^2: 1.57460
<e^2>/t^2: 6.000; <e^4>/t^4: 90.000; excess: -0.500
Gaussian estimate: 1.9544 t; with 4th cumulant: 1.9951 t
Rigorous bracket: 1.5492 t to 2.4495 t
Bond order per spin, infinite lattice: 0.1671
Bond order per spin, 6^3 cluster: 0.1667
Mesh, shift (steps): metallic energy/t, uniform energy/t
  1^3, 0.0: -6.0000, -6.0000
  2^3, 0.0: -3.0000, 0.0000
  2^3, 0.5: -0.0000, 0.0000
  4^3, 0.0: -1.8750, 0.0000
  4^3, 0.5: -2.1213, 0.0000
  8^3, 0.0: -1.9787, 0.0000
  16^3, 0.0: -2.0015, 0.0000
Spin splitting/t: lowering/t
  0: 2.0049
  3: 0.8263
  6: 0.2558
  12: 0.0000
SiC inputs: a = 0.436 nm, mass = 0.35 m_e, eps_r = 10
Level depth: 0.5 eV; gap: 2.4 eV; kappa: 2.1432 1/nm
Cell 4^3, 512 atoms: L = 1.744 nm, kappa L = 3.738
  t = 6.370 meV; 12 t = 76.44 meV; 2.005 t = 12.77 meV
  complete band: metallic lowering 11.62 meV, width 75.9 meV
  complete band: uniform energy minus isolated +0.792 meV
Cell 5^3, 1000 atoms: L = 2.180 nm, kappa L = 4.672
  t = 2.002 meV; 12 t = 24.02 meV; 2.005 t = 4.01 meV
  complete band: metallic lowering 3.86 meV, width 24.2 meV
  complete band: uniform energy minus isolated +0.101 meV
Cell 6^3, 1728 atoms: L = 2.616 nm, kappa L = 5.607
  t = 0.655 meV; 12 t = 7.86 meV; 2.005 t = 1.31 meV
  complete band: metallic lowering 1.29 meV, width 7.9 meV
  complete band: uniform energy minus isolated +0.013 meV
Main cell, second-order uniform residue, nearest neighbours only: +0.788 meV
Mesh 20^3 minus 40^3, metallic lowering: -0.0049 meV
Mesh 20^3 minus 40^3, uniform energy: -8.9e-16 meV
Second/first neighbour hopping, main cell: 0.150
t for mass 0.25: 13.44 meV; for 0.68: 1.05 meV
t with two-band decay constant over the indirect gap (sensitivity only): 10.81 meV
On-site repulsion U: 0.856 eV; U/(12 t): 11.2
Antiferromagnetic energy per defect: -0.284 meV
k_B T at 300 K: 25.85 meV; lowering then: 4.39 meV
verified
```
